**Fluorine-vacancy traps and boron transient diffusion: capacity, lag and lasting saving**

The program tests a one-dimensional model in which vacancies held by fluorine annihilate interstitials on their way to the surface. $N$ is the released interstitial dose, $Q$ the trapping capacity, $M$ the dose that escapes to the surface, and $\psi$ the interstitial diffusivity times the time-integrated excess concentration. Time-dependent solutions for interstitials, clusters, source and boron are compared with a time-free exposure equation and with closed formulas. The assertions cover the final exposure, the weight of trap position, the small-dose escape, the exposure lag, the source lifetime and the boron variance. They also require a pinned source and a sudden burst to give the same escaped dose at $N=Q$, where filling is incomplete. For a pinned source with $N=10^{13}$ and $Q=6\times10^{12}$ cm⁻², the output shows the boron diffusion rate almost fully recovered by 100 s, with the accumulated exposure lagging by 60 s, while the final exposure stays at 40% of its fluorine-free value. The last lines of output estimate neglected effects, among them carbon traps and finite surface recombination, and give the barrier at which the mean life of a cluster equals the source life.

## Program and output

```python
"""
Result under test: vacancies in fluorine-vacancy clusters annihilate silicon
interstitials and so reduce transient boron diffusion. After exhaustion the
boron diffusion rate recovers while a source of fixed supersaturation lives, but
the diffusion already avoided stays avoided.

Symbols (internal units nm and s):
  N  interstitials released per area by damage at depth x_s
  Q  vacancies per area held by the clusters (trapping capacity)
  M  interstitials per area that escape to the surface
  I  excess interstitial concentration, I_s its value at the living source
  psi(x) = D * time integral of I(x,t), the exposure that moves boron
Each cluster starts with two vacancies and captures at rate 4*pi*r*D*I.
"""
import numpy as np
from scipy import constants, sparse
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

PER_CM2 = 1e-14      # cm^-2 to nm^-2
PER_CM3 = 1e-21      # cm^-3 to nm^-3
CM2 = 1e14           # cm^2 to nm^2

# Rough typical round parameters for silicon near 800 C
temperature_C = 800.0
D = 1e-7 * CM2                   # interstitial diffusivity
I_eq = 1e10 * PER_CM3            # equilibrium interstitials
supersat = 500.0
I_s = supersat * I_eq
D_boron = 4e-17 * CM2            # equilibrium boron diffusivity
radius = 0.5                     # capture radius
n_c = 5e17 * PER_CM3             # cluster density
N = 1e13 * PER_CM2
x_m, x_s, depth = 80.0, 200.0, 300.0
front, behind, shallow = (120.0, 180.0), (220.0, 280.0), (10.0, 70.0)
sigma0 = 5.0                     # initial marker standard deviation
Q = 2 * n_c * (front[1] - front[0])

h = 2.0
x = np.arange(0, depth + h / 2, h)
n = len(x)
im, js = int(round(x_m / h)), int(round(x_s / h))
lap = sparse.diags([np.ones(n - 1), -2 * np.ones(n), np.ones(n - 1)],
                   [-1, 0, 1]).tolil()
hop = lap.copy()
lap[n - 1, n - 2] = 2.0          # reflecting deep boundary, half cell
hop[n - 1, n - 1] = -1.0         # boron cannot leave at the deep end
lap = (lap * (D / h**2)).tocsr()
hop = (hop * (D_boron * supersat / h**2)).tocsr()
trap_rate = 4 * np.pi * radius * D * n_c
fill_rate = 4 * np.pi * radius * D * I_s


def make_system(pinned, dose):
    """Rates and Jacobian; u=I/I_s, p2 and p1 = clusters with 2 and 1 vacancies."""
    mask = np.ones(n)
    mask[0] = 0.0
    rows = np.zeros((2, n))
    rows[0, im] = 1.0            # exposure of the marker
    if pinned:
        mask[js] = 0.0
        rows[1, js - 1:js + 2] = np.array([1, -2, 1]) * D * I_s / (h * dose)
    masked = sparse.diags(mask)
    rows_sparse = sparse.csr_matrix(rows)

    def rhs(t, y):
        u, p2, p1, b = y[:4 * n].reshape(4, n)
        du = mask * (lap @ u - trap_rate * (p2 + p1) * u)
        return np.concatenate([du, -fill_rate * u * p2,
                               fill_rate * u * (p2 - p1), hop @ (u * b),
                               rows @ u])

    def jac(t, y):
        u, p2, p1, b = y[:4 * n].reshape(4, n)
        dg = sparse.diags
        cap = dg(-trap_rate * mask * u)
        f = fill_rate
        return sparse.bmat([
            [masked @ (lap - dg(trap_rate * (p2 + p1))), cap, cap, None, None],
            [dg(-f * p2), dg(-f * u), None, None, None],
            [dg(f * (p2 - p1)), dg(f * u), dg(-f * u), None, None],
            [hop @ dg(b), None, None, hop @ dg(u), None],
            [rows_sparse, None, None, None, sparse.csr_matrix((2, 2))]],
            format="csc")
    return rhs, jac


def simulate(dose, band=None, burst=False):
    """Time-dependent run; the source is pinned, or released all at once."""
    u = np.zeros(n)
    p2 = np.zeros(n)
    if band is not None:
        p2[(x > band[0] + h / 4) & (x < band[1] - h / 4)] = 1.0
        p2[np.isclose(x, band[0]) | np.isclose(x, band[1])] = 0.5
    b = np.exp(-(x - x_m)**2 / (2 * sigma0**2))
    b /= b.sum()
    var0 = b @ x**2 - (b @ x)**2
    u[js] = dose / (h * I_s) if burst else 1.0
    y = np.concatenate([u, p2, np.zeros(n), b, [0.0, 1.0]])
    atol = np.full(len(y), 1e-8)
    life, history = 0.0, None
    if burst:
        atol[:n] = 1e-3          # the initial u is of order 1e7
    else:
        rhs, jac = make_system(True, dose)

        def empty(t, state):
            return state[-1]
        empty.terminal = True
        empty.direction = -1
        run = solve_ivp(rhs, (0, 3 * dose * x_s / (D * I_s)), y, method="BDF",
                        jac=jac, rtol=1e-6, atol=atol, events=empty,
                        dense_output=True)
        assert run.success and len(run.t_events[0]) == 1
        y, life, history = run.y[:, -1], run.t[-1], run.sol
    exposure_at_death = y[-2]
    rhs, jac = make_system(False, dose)
    tail = solve_ivp(rhs, (0, 0.5), y, method="BDF", jac=jac, rtol=1e-6,
                     atol=atol)
    assert tail.success
    y = tail.y[:, -1]
    u, p2, p1, b = y[:4 * n].reshape(4, n)
    return dict(life=life, history=history, psi=D * I_s * y[-2],
                lag=life - exposure_at_death * x_s / x_m,
                left=n_c * h * np.sum(2 * p2 + p1),
                growth=b @ x**2 - (b @ x)**2 - var0)


def captured_per_cluster(y):
    return -2 * np.expm1(-y) - y * np.exp(-y)


def required_dose(M, surface_length=0.0):
    """Integrate the time-free exposure equation up from the surface."""
    a, b = front
    sol = solve_ivp(lambda z, s: [s[1], n_c * captured_per_cluster(
        4 * np.pi * radius * s[0])], (a, b), [M * (a + surface_length), M],
        rtol=1e-9, atol=1e-16)
    assert sol.success
    return sol.y[1, -1]


def escaped_dose(dose, surface_length=0.0):
    root = brentq(lambda q: required_dose(np.exp(q), surface_length) / dose - 1,
                  np.log(dose * 1e-5), np.log(dose), xtol=1e-11)
    return np.exp(root)


def close(value, target, tolerance):
    assert abs(value - target) <= tolerance * abs(target), (value, target)


# Time-dependent runs
bare = simulate(N)
fluor = simulate(N, front)
back = simulate(N, behind)
pinned_Q = simulate(Q, front)
burst_Q = simulate(Q, front, burst=True)
N_large = 4 * N
near_surface = simulate(N_large, shallow)

# Exposure, lag and source lifetime against the closed formulas
mean_front, mean_shallow = np.mean(front), np.mean(shallow)
life_bare = N * x_s / (D * I_s)
life_fluor = (N * x_s - Q * mean_front) / (D * I_s)
life_back = (N - Q) * x_s / (D * I_s)
lag_fluor = Q * (x_s - mean_front) / (D * I_s)
close(bare["psi"], N * x_m, 0.005)
close(fluor["psi"], (N - Q) * x_m, 0.01)
close(back["psi"], (N - Q) * x_m, 0.01)
close(bare["life"], life_bare, 0.005)
close(fluor["life"], life_fluor, 0.01)
close(back["life"], life_back, 0.01)
close(fluor["lag"], lag_fluor, 0.02)
assert abs(back["lag"]) < 0.01 * lag_fluor
assert fluor["left"] < 1e-3 * Q

# Incomplete filling: final exposure must not depend on release history
M_Q = escaped_dose(Q)
close(pinned_Q["psi"] / x_m, M_Q, 0.02)
close(burst_Q["psi"] / x_m, M_Q, 0.02)
assert pinned_Q["left"] > 0.01 * Q

# Captures between surface and marker have reduced weight
shallow_weight = (x_m * N_large - near_surface["psi"]) / (x_m * Q)
close(shallow_weight, mean_shallow / x_m, 0.03)

# Small-dose transmission and the capacity bound
decay = 1 / np.sqrt(4 * np.pi * radius * n_c)
width = front[1] - front[0]
T_formula = 1 / (np.cosh(width / decay)
                 + front[0] / decay * np.sinh(width / decay))
tiny = 1e8 * PER_CM2
T_numeric = escaped_dose(tiny) / tiny
close(T_numeric, T_formula, 0.002)
scan = np.array([2e12, 4e12, 6e12, 8e12, 1e13, 2e13, 4e13]) * PER_CM2
escaped = np.array([escaped_dose(value) for value in scan])
assert np.all(escaped >= scan - Q - 1e-6 * scan)
assert np.all(np.diff(escaped / scan) > 0)
for dose, M in zip(scan, escaped):
    if dose > 1.3 * Q:
        close(M, dose - Q, 0.002)

# The rate recovers while the saving persists
times = np.array([1.0, 20.0, 40.0, 60.0, 80.0, 100.0, 200.0])
rate_ratio = fluor["history"](times)[im] / bare["history"](times)[im]
assert rate_ratio[0] < 0.1
close(rate_ratio[-1], 1.0, 0.002)
back_ratio = back["history"](20.0)[im] / bare["history"](20.0)[im]
close(back_ratio, 1.0, 0.002)

# Boron variance from its own transport equation against the exposure formula
growth_bare = 2 * D_boron * N * x_m / (D * I_eq)
growth_fluor = 2 * D_boron * (N - Q) * x_m / (D * I_eq)
close(bare["growth"], growth_bare, 0.02)
close(fluor["growth"], growth_fluor, 0.02)

# Sizes of neglected effects
life = fluor["life"]
carbon = 1e15 * PER_CM3
carbon_loss = np.sqrt(2 * D * I_s * life * carbon)
bulk_storage = I_s * np.sqrt(4 * D * life / np.pi)
surface_length = 10.0
surface_factor = (escaped_dose(N, surface_length) * (x_m + surface_length)
                  / (escaped_dose(N) * x_m))
background = 2 * D_boron * life
equilibrium_loss = D * I_eq * life / front[0]
marker_dose = 5e11 * PER_CM2
n_i = 2e18 * PER_CM3
peak = marker_dose / (np.sqrt(2 * np.pi) * sigma0)
hole_ratio = peak / (2 * n_i) + np.sqrt(1 + (peak / (2 * n_i))**2)
kT = constants.k * (temperature_C + constants.zero_Celsius) / constants.e
attempt = 1e13
barrier = kT * np.log(attempt * life)

print(f"temperature {temperature_C:.0f} C; kT {kT:.4f} eV")
print(f"interstitial diffusivity D {D/CM2:.1e} cm2/s")
print(f"equilibrium interstitials {I_eq/PER_CM3:.1e} cm^-3")
print(f"source supersaturation {supersat:.0f}; I_s {I_s/PER_CM3:.1e} cm^-3")
print(f"equilibrium boron diffusivity {D_boron/CM2:.1e} cm2/s")
print(f"released dose N {N/PER_CM2:.2e} cm^-2")
print(f"cluster density {n_c/PER_CM3:.1e} cm^-3; capture radius {radius} nm")
print(f"capacity Q {Q/PER_CM2:.2e} cm^-2 (two vacancies per cluster)")
print(f"marker depth {x_m:.0f} nm; source depth {x_s:.0f} nm")
print(f"front band {front[0]:.0f} to {front[1]:.0f} nm")
print(f"capture decay length {decay:.2f} nm")
print(f"small-dose escape M/N: formula {T_formula:.5f}, numeric {T_numeric:.5f}")
print("dose N (cm^-2), escaped M/N, sharp limit max(0,1-Q/N):")
for dose, M in zip(scan, escaped):
    print(f"  {dose/PER_CM2:.1e}  {M/dose:.4f}  {max(0, 1-Q/dose):.4f}")
print(f"at N=Q, escaped M (cm^-2): time-free {M_Q/PER_CM2:.3e}")
print(f"  pinned source {pinned_Q['psi']/x_m/PER_CM2:.3e}, "
      f"burst {burst_Q['psi']/x_m/PER_CM2:.3e}")
print(f"  capacity left unused (pinned) {pinned_Q['left']/Q:.4f} of Q")
print("time (s), marker diffusion rate with F / without F:")
for t, ratio in zip(times, rate_ratio):
    print(f"  {t:.0f}  {ratio:.4f}")
print(f"exposure lag: formula {lag_fluor:.1f} s, simulated {fluor['lag']:.1f} s")
print(f"source life without F: formula {life_bare:.1f} s, "
      f"simulated {bare['life']:.1f} s")
print(f"source life, front band: formula {life_fluor:.1f} s, "
      f"simulated {fluor['life']:.1f} s")
print(f"source life, band {behind[0]:.0f}-{behind[1]:.0f} nm: formula "
      f"{life_back:.1f} s, simulated {back['life']:.1f} s")
print(f"band behind source: rate ratio at 20 s {back_ratio:.4f}, "
      f"final exposure ratio {back['psi']/bare['psi']:.4f}")
print(f"front band: final exposure ratio {fluor['psi']/bare['psi']:.4f}")
print(f"band {shallow[0]:.0f}-{shallow[1]:.0f} nm, N {N_large/PER_CM2:.0e} cm^-2: "
      f"weight {shallow_weight:.4f}, formula {mean_shallow/x_m:.4f}")
print(f"variance growth without F: formula {growth_bare:.1f}, "
      f"simulated {bare['growth']:.1f} nm2")
print(f"variance growth with F: formula {growth_fluor:.1f}, "
      f"simulated {fluor['growth']:.1f} nm2")
print(f"final marker sigma (initial {sigma0:.0f} nm): without F "
      f"{np.sqrt(sigma0**2+bare['growth']):.1f}, with F "
      f"{np.sqrt(sigma0**2+fluor['growth']):.1f} nm")
print(f"neglected: carbon at {carbon/PER_CM3:.0e} cm^-3 behind source takes "
      f"{carbon_loss/PER_CM2:.1e} cm^-2")
print(f"neglected: free interstitials stored in bulk "
      f"{bulk_storage/PER_CM2:.1e} cm^-2")
print(f"neglected: surface recombination length {surface_length:.0f} nm "
      f"multiplies exposure by {surface_factor:.3f}")
print(f"neglected: equilibrium boron variance growth {background:.2f} nm2")
print(f"neglected: capacity used by equilibrium interstitials at most "
      f"{equilibrium_loss/PER_CM2:.1e} cm^-2")
print(f"neglected: marker dose {marker_dose/PER_CM2:.0e} cm^-2 could hold "
      f"{marker_dose/N:.3f} of N")
print(f"neglected: hole ratio p/n_i at marker peak {hole_ratio:.3f} "
      f"(n_i {n_i/PER_CM3:.0e} cm^-3)")
print(f"cluster barrier for mean life equal to source life {barrier:.2f} eV "
      f"(attempt rate {attempt:.0e} /s)")
print("done: every assertion held")
```

Running it gives:

```
temperature 800 C; kT 0.0925 eV
interstitial diffusivity D 1.0e-07 cm2/s
equilibrium interstitials 1.0e+10 cm^-3
source supersaturation 500; I_s 5.0e+12 cm^-3
equilibrium boron diffusivity 4.0e-17 cm2/s
released dose N 1.00e+13 cm^-2
cluster density 5.0e+17 cm^-3; capture radius 0.5 nm
capacity Q 6.00e+12 cm^-2 (two vacancies per cluster)
marker depth 80 nm; source depth 200 nm
front band 120 to 180 nm
capture decay length 17.84 nm
small-dose escape M/N: formula 0.00897, numeric 0.00897
dose N (cm^-2), escaped M/N, sharp limit max(0,1-Q/N):
  2.0e+12  0.0111  0.0000
  4.0e+12  0.0191  0.0000
  6.0e+12  0.0530  0.0000
  8.0e+12  0.2500  0.2500
  1.0e+13  0.4000  0.4000
  2.0e+13  0.7000  0.7000
  4.0e+13  0.8500  0.8500
at N=Q, escaped M (cm^-2): time-free 3.180e+11
  pinned source 3.181e+11, burst 3.181e+11
  capacity left unused (pinned) 0.0530 of Q
time (s), marker diffusion rate with F / without F:
  1  0.0476
  20  0.0789
  40  0.1689
  60  0.3918
  80  0.8460
  100  0.9935
  200  1.0000
exposure lag: formula 60.0 s, simulated 60.0 s
source life without F: formula 400.0 s, simulated 400.0 s
source life, front band: formula 220.0 s, simulated 220.0 s
source life, band 220-280 nm: formula 160.0 s, simulated 160.0 s
band behind source: rate ratio at 20 s 1.0000, final exposure ratio 0.4000
front band: final exposure ratio 0.4000
band 10-70 nm, N 4e+13 cm^-2: weight 0.5000, formula 0.5000
variance growth without F: formula 640.0, simulated 640.0 nm2
variance growth with F: formula 256.0, simulated 256.0 nm2
final marker sigma (initial 5 nm): without F 25.8, with F 16.8 nm
neglected: carbon at 1e+15 cm^-3 behind source takes 4.7e+11 cm^-2
neglected: free interstitials stored in bulk 2.6e+10 cm^-2
neglected: surface recombination length 10 nm multiplies exposure by 1.125
neglected: equilibrium boron variance growth 1.76 nm2
neglected: capacity used by equilibrium interstitials at most 1.8e+10 cm^-2
neglected: marker dose 5e+11 cm^-2 could hold 0.050 of N
neglected: hole ratio p/n_i at marker peak 1.105 (n_i 2e+18 cm^-3)
cluster barrier for mean life equal to source life 3.27 eV (attempt rate 1e+13 /s)
done: every assertion held
```
